# Why randomly placed vacancies and interstitials outlast mean-field recombination: a program that tests the result

```python
"""
Result under test: vacancies and interstitials of equal mean density n0, placed
independently at random, diffusing with equal coefficient D in three dimensions
and annihilating on contact, decay at late times as
    n(t) = sqrt(n0/pi) * (8 pi D t)**(-3/4),
slower than the mean-field law n = 1/(1/n0 + K t), K = 4 pi R (D_I + D_V).
Symbols: R capture radius; phi = interstitial minus vacancy density;
m = <|phi|>/2, a lower bound on n; w = n - m, the excess over that bound.
Lattice runs use the site spacing as length and one step as time. Each walker
moves by -1, 0, +1 along each axis with chances 1/4, 1/2, 1/4, so D = 1/4.
"""
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gammaln

rng = np.random.default_rng(20240)
D_LAT = 0.25
L = 80
SITES = L**3
N0_LAT = 100.0


def law(n0, D, t):
    return np.sqrt(n0 / np.pi) * (8 * np.pi * D * t) ** (-0.75)


def slope(t1, n1, t2, n2):
    return np.log(n2 / n1) / np.log(t2 / t1)


def smooth(q, steps):
    """Exact mean spreading of a lattice field after a number of walk steps."""
    size = q.shape[0]
    f = np.cos(np.pi * np.fft.fftfreq(size)) ** (2 * steps)
    g = np.cos(np.pi * np.fft.rfftfreq(size)) ** (2 * steps)
    spec = np.fft.rfftn(q) * f[:, None, None] * f[None, :, None] * g
    return np.fft.irfftn(spec, s=q.shape, axes=(0, 1, 2))


# ---- 1. Smoothed random difference field against the analytic law ----
q_big = (rng.poisson(N0_LAT, (128,) * 3) - rng.poisson(N0_LAT, (128,) * 3))
q_big = q_big.astype(float)
m_big = {}
for t in (8, 16, 64):
    phi = smooth(q_big, t)
    m_big[t] = np.abs(phi).mean() / 2
    # tolerance: finite number of independent domains in the box
    assert abs(m_big[t] / law(N0_LAT, D_LAT, t) - 1) < 0.12
    if t == 16:
        own_density = (phi**2).mean() / 2 / m_big[t] ** 2
slope_field = slope(8, m_big[8], 64, m_big[64])
assert abs(slope_field + 0.75) < 0.07
assert abs(own_density / np.pi - 1) < 0.10
del q_big, phi

# ---- 2. Walkers that annihilate on the same site ----
codes = np.arange(64)
DX = ((codes & 1) + (codes >> 1 & 1) - 1).astype(np.int32)
DY = ((codes >> 2 & 1) + (codes >> 3 & 1) - 1).astype(np.int32)
DZ = ((codes >> 4 & 1) + (codes >> 5 & 1) - 1).astype(np.int32)
INDEX = np.arange(SITES, dtype=np.int32)


def hop(counts):
    site = np.repeat(INDEX, counts)
    c = rng.integers(0, 64, site.size, dtype=np.uint8)
    x = (site // (L * L) + DX[c]) % L
    y = (site // L % L + DY[c]) % L
    z = (site % L + DZ[c]) % L
    return np.bincount((x * L + y) * L + z, minlength=SITES)


def run_walkers(q0, steps, vacancies_move=True):
    """Mean density per species after each step; q0 is the signed count."""
    q = q0.ravel().copy()
    density = [np.abs(q).mean() / 2]
    for _ in range(steps):
        inter, vac = np.maximum(q, 0), np.maximum(-q, 0)
        inter = hop(inter)
        if vacancies_move:
            vac = hop(vac)
        q = inter - vac
        density.append(np.abs(q).mean() / 2)
    return np.array(density)


inter0 = rng.poisson(N0_LAT, SITES)
vac0 = rng.poisson(N0_LAT, SITES)
gap = int(inter0.sum() - vac0.sum())
extra = np.bincount(rng.integers(0, SITES, abs(gap)), minlength=SITES)
if gap > 0:
    vac0 = vac0 + extra
else:
    inter0 = inter0 + extra
q_random = (inter0 - vac0).reshape(L, L, L)
assert q_random.sum() == 0

# pairs: every vacancy starts within two sites per axis of its interstitial
inter_pair = rng.poisson(N0_LAT, (L, L, L))
vac_pair = inter_pair.copy()
for axis in range(3):
    left = rng.binomial(vac_pair, 0.25)
    right = rng.binomial(vac_pair - left, 1 / 3)
    vac_pair = (vac_pair - left - right + np.roll(left, -2, axis)
                + np.roll(right, 2, axis))
q_pair = inter_pair - vac_pair
PAIR_VAR = 2.0          # variance of the pair separation along one axis

n_random = run_walkers(q_random, 64)
n_pair = run_walkers(q_pair, 64)
n_frozen = run_walkers(q_random, 128, vacancies_move=False)
s_random = slope(16, n_random[16], 64, n_random[64])
s_pair = slope(16, n_pair[16], 64, n_pair[64])
s_frozen = slope(32, n_frozen[32], 128, n_frozen[128])
frozen_ratio = n_frozen[128] / n_random[64]   # same (D_I + D_V) t

# stirred control: all positions drawn afresh at every step
number, n_stir = 2 * SITES, [2.0]
for _ in range(64):
    A = np.bincount(rng.integers(0, SITES, number), minlength=SITES)
    B = np.bincount(rng.integers(0, SITES, number), minlength=SITES)
    number -= int(np.minimum(A, B).sum())
    n_stir.append(number / SITES)
s_stir = slope(16, n_stir[16], 64, n_stir[64])

# lattice rate constant: inverse of the summed return chance of a pair
s = np.arange(1, 200001)
back = np.exp(3 * (gammaln(4 * s + 1) - 2 * gammaln(2 * s + 1)
                   - 4 * s * np.log(2)))
K_LAT = 1 / (1 + back.sum() + 2 * (2 * np.pi) ** -1.5 / np.sqrt(s[-1]))

assert -0.92 < s_random < -0.62       # one box: few domains at the end
assert -0.92 < s_frozen < -0.58
assert s_pair < -0.88 and s_pair < s_random - 0.1
assert abs(s_stir + 1) < 0.08
assert n_random[64] > 2 / (K_LAT * 64)


def pair_factor(var_axis, Dt):
    return 1 - (1 + var_axis / (4 * Dt)) ** -1.5


var_pair = (smooth(q_pair.astype(float), 16) ** 2).mean()
var_theory = (2 * N0_LAT * (8 * np.pi * D_LAT * 16) ** -1.5
              * pair_factor(PAIR_VAR, D_LAT * 16))
assert abs(var_pair / var_theory - 1) < 0.2

# ---- 3. Local rate equations from the same start, with both bounds ----
a = np.maximum(q_random, 0).astype(float)
b = np.maximum(-q_random, 0).astype(float)


def spread(f):
    for ax in range(3):
        f = 0.5 * f + 0.25 * (np.roll(f, 1, ax) + np.roll(f, -1, ax))
    return f


m_old, w_bound = np.abs(a - b).mean() / 2, 0.0
for step in range(1, 65):
    a, b = spread(a), spread(b)
    diff = np.abs(a - b)
    m_new = diff.mean() / 2
    E = -np.expm1(-K_LAT * (diff + 1e-12)) / (diff + 1e-12)
    low = np.minimum(a, b)
    lost = a * b * E / (1 + low * E)      # exact local reaction for one step
    a, b = a - lost, b - lost
    w_bound += m_old - m_new
    w_bound /= 1 + K_LAT * w_bound
    m_old = m_new
    n_rate = (a + b).mean() / 2
    assert m_new * (1 - 1e-9) <= n_rate <= (m_new + w_bound) * (1 + 1e-9)
m_direct = np.abs(smooth(q_random.astype(float), 64)).mean() / 2
assert abs(m_new / m_direct - 1) < 1e-8   # reaction leaves phi untouched
assert n_random[64] > 0.98 * m_direct     # 2 % for walker counting noise
assert 0.75 < n_random[64] / n_rate < 1.3

# ---- 4. Capture rate of a sphere from time-dependent radial diffusion ----
h, dt, r_end = 0.05, 0.05, 61.0
r = np.arange(1 + h, r_end - h / 2, h)
lam = dt / h**2
band = np.zeros((3, r.size))
band[0, 1:] = band[2, :-1] = -lam
band[1] = 1 + 2 * lam
rc = r.copy()                             # r times concentration, R = D = 1
for _ in range(2000):
    rhs = rc.copy()
    rhs[-1] += lam * r_end
    rc = solve_banded((1, 1), band, rhs)
flux = 4 * np.pi * rc[0] / h
flux_theory = 4 * np.pi * (1 + 1 / np.sqrt(np.pi * 2000 * dt))
assert abs(flux / flux_theory - 1) < 0.01

# ---- 5. Worked example: rough numbers for cold irradiated fcc calcium ----
a_nm, fraction, atoms_capture = 0.56, 1e-3, 100
D_I_cm2 = 1e-12
D_I = D_I_cm2 * 1e14                      # nm^2/s
D = D_I / 2                               # equal-mobility model, same sum
atom_density = 4 / a_nm**3
n0 = fraction * atom_density
R = (3 * atoms_capture / (4 * np.pi * atom_density)) ** (1 / 3)
K = 8 * np.pi * R * D
t_x = np.pi**2 / (n0**2 * R**4) / (8 * np.pi * D)
n_x = law(n0, D, t_x)
root = brentq(lambda y: np.log(law(n0, D, np.exp(y)) * K * np.exp(y)),
              -20, 40)
assert abs(np.exp(root) / t_x - 1) < 1e-8
assert abs(n_x / n0 / (n0 * R**3 / np.pi**2) - 1) < 1e-10

# bound on w in units of n_x, with tau = t/t_x and v = w * tau**(7/8)
taus = np.array([1e2, 1e4, 1e8, 1e24])
start = 1e-2
sol = solve_ivp(lambda y, v: np.exp(y / 8) * (0.75 - v**2) + 0.875 * v,
                (np.log(start), np.log(taus[-1])),
                [n0 / n_x * start**0.875], method="Radau",
                t_eval=np.log(taus), rtol=1e-8, atol=1e-10)
assert sol.success
v_tau = sol.y[0]
excess = v_tau * taus ** (-0.125)         # largest allowed (n - m)/m
assert abs(v_tau[-1] / np.sqrt(0.75) - 1) < 0.01

T = 100 * t_x
n_T = law(n0, D, T)
n_mf = 1 / (1 / n0 + K * T)
assert n_T > 2 * n_mf
domain = np.sqrt(8 * np.pi * D * T)

# sizes of neglected effects
temp, barrier_gap = 50.0, 0.4             # K; eV, rough vacancy minus inter.
log_ratio = -barrier_gap * e_charge / (k_B * temp) / np.log(10)
rho_cm2 = 1e7
rho = rho_cm2 * 1e-14                     # nm^-2
integral_n = (np.log(1 + K * n0 * t_x) / K
              + 4 * (n_T * T - n_x * t_x))
sink_loss = rho * D_I * integral_n / n_T
pair_axis = 5.0                           # nm, rms separation per axis
pair_amp = np.sqrt(pair_factor(pair_axis**2, D * T))
like_hits = np.pi * K * 4 * (n_T * T - n_x * t_x)
transient = R / np.sqrt(np.pi * 2 * D * t_x)

print("LATTICE TESTS (site spacing and step as units)")
print(f"initial density per species, unstirred walkers: {N0_LAT:.0f} per site; box {L}^3 sites")
print(f"exponent of smoothed random field, steps 8-64: {slope_field:.3f}")
print(f"field m / analytic law at step 64: "
      f"{m_big[64] / law(N0_LAT, D_LAT, 64):.3f}")
print(f"own-kind density seen / mean density: {own_density:.3f}")
print(f"exponent, random walkers, steps 16-64: {s_random:.3f}")
print(f"exponent, close pairs, steps 16-64: {s_pair:.3f}")
print(f"exponent, stirred walkers, steps 16-64: {s_stir:.3f}")
print(f"exponent, frozen vacancies, steps 32-128: {s_frozen:.3f}")
print(f"frozen / equal-mobility density, same (D_I+D_V)t: {frozen_ratio:.3f}")
print(f"lattice rate constant K: {K_LAT:.4f} sites per step")
print(f"step 64, random walkers: {n_random[64]:.5f} per site")
print(f"step 64, close pairs: {n_pair[64]:.5f} per site")
print(f"step 64, lower bound m: {m_direct:.5f} per site")
print(f"step 64, local rate equations: {n_rate:.5f} per site")
print(f"step 64, upper bound: {m_new + w_bound:.5f} per site")
print(f"step 64, mean field 1/(Kt): {1 / (K_LAT * 64):.5f} per site")
print(f"sphere capture flux, numerical / formula: {flux / flux_theory:.4f}")
print("EXAMPLE (rough fcc calcium regime)")
print(f"lattice constant: {a_nm:.2f} nm; defect fraction: {fraction:.0e}")
print(f"recombination volume: {atoms_capture} atoms")
print(f"interstitial diffusivity: {D_I_cm2:.0e} cm2/s")
print(f"model D for each species: {D:.0f} nm2/s")
print(f"initial density n0: {n0:.5f} nm^-3")
print(f"capture radius R: {R:.3f} nm")
print(f"rate constant K: {K:.1f} nm3/s")
print(f"crossover time t_x: {t_x:.2f} s")
print(f"crossover density n_x: {n_x:.3e} nm^-3; n_x/n0: {n_x / n0:.3e}")
print(f"reading time T = 100 t_x: {T:.0f} s")
print(f"fluctuation law at T: {n_T:.3e} nm^-3 = {n_T * 1e21:.3e} cm^-3")
print(f"upper bound at T: {n_T * (1 + excess[0]):.3e} nm^-3")
print(f"mean field at T: {n_mf:.3e} nm^-3")
print(f"fluctuation law / mean field at T: {n_T / n_mf:.3f}")
print(f"domain length sqrt(8 pi D T): {domain:.0f} nm")
for tau, ex in zip(taus[:3], excess[:3]):
    print(f"largest (n-m)/m at t/t_x = {tau:.0e}: {ex:.3f}")
print("NEGLECTED EFFECTS")
print(f"temperature: {temp:.0f} K; rough barrier gap: {barrier_gap:.1f} eV")
print(f"log10(D_V/D_I), equal prefactors: {log_ratio:.1f}")
print(f"dislocation density: {rho_cm2:.0e} cm^-2")
print(f"interstitial sink loss by T / n(T), n = m from t_x: {sink_loss:.3f}")
print(f"number imbalance that equals n(T), over n0: {n_T / n0:.2e}")
print(f"pair separation, rms per axis: {pair_axis:.0f} nm")
print(f"initial-surplus amplitude at T, such pairs / random: {pair_amp:.4f}")
print(f"like-defect encounters per defect, t_x to T: {like_hits:.1f}")
print(f"relative transient in K at t_x: {transient:.4f}")
print("finished without a failed check")
```

It prints:

```
LATTICE TESTS (site spacing and step as units)
initial density per species, unstirred walkers: 100 per site; box 80^3 sites
exponent of smoothed random field, steps 8-64: -0.729
field m / analytic law at step 64: 1.027
own-kind density seen / mean density: 3.144
exponent, random walkers, steps 16-64: -0.804
exponent, close pairs, steps 16-64: -1.086
exponent, stirred walkers, steps 16-64: -0.996
exponent, frozen vacancies, steps 32-128: -0.816
frozen / equal-mobility density, same (D_I+D_V)t: 1.720
lattice rate constant K: 0.8687 sites per step
step 64, random walkers: 0.07177 per site
step 64, close pairs: 0.02766 per site
step 64, lower bound m: 0.05815 per site
step 64, local rate equations: 0.07179 per site
step 64, upper bound: 0.09624 per site
step 64, mean field 1/(Kt): 0.01799 per site
sphere capture flux, numerical / formula: 1.0000
EXAMPLE (rough fcc calcium regime)
lattice constant: 0.56 nm; defect fraction: 1e-03
recombination volume: 100 atoms
interstitial diffusivity: 1e-12 cm2/s
model D for each species: 50 nm2/s
initial density n0: 0.02278 nm^-3
capture radius R: 1.016 nm
rate constant K: 1276.5 nm3/s
crossover time t_x: 14.22 s
crossover density n_x: 5.509e-05 nm^-3; n_x/n0: 2.419e-03
reading time T = 100 t_x: 1422 s
fluctuation law at T: 1.742e-06 nm^-3 = 1.742e+15 cm^-3
upper bound at T: 2.878e-06 nm^-3
mean field at T: 5.509e-07 nm^-3
fluctuation law / mean field at T: 3.162
domain length sqrt(8 pi D T): 1337 nm
largest (n-m)/m at t/t_x = 1e+02: 0.652
largest (n-m)/m at t/t_x = 1e+04: 0.322
largest (n-m)/m at t/t_x = 1e+08: 0.091
NEGLECTED EFFECTS
temperature: 50 K; rough barrier gap: 0.4 eV
log10(D_V/D_I), equal prefactors: -40.3
dislocation density: 1e+07 cm^-2
interstitial sink loss by T / n(T), n = m from t_x: 0.066
number imbalance that equals n(T), over n0: 7.65e-05
pair separation, rms per axis: 5 nm
initial-surplus amplitude at T, such pairs / random: 0.0115
like-defect encounters per defect, t_x to T: 27.2
relative transient in K at t_x: 0.0152
finished without a failed check
```
